\section*{Avalanche triggering probability above breakdown}

\paragraph{Statement.}
A multiplication region occupies $0<x<W$. Electrons drift towards $+x$ and holes towards $-x$. Their ionisation coefficients are $\alpha$ and $\beta$. Let $Q_e(x)$ and $Q_h(x)$ be the probabilities that the cascade started at $x$ by one electron or by one hole dies out. The triggering probability of a pair created at $x$ is $P=1-Q_eQ_h$, and
\begin{equation}
\frac{dQ_e}{dx}=\alpha PQ_e,\qquad
\frac{dQ_h}{dx}=-\beta PQ_h,\qquad
\frac{dP}{dx}=-(\alpha-\beta)P(1-P),
\label{general}
\end{equation}
with $Q_e(W)=1$ and $Q_h(0)=1$. For uniform $\alpha=\beta$ the probability $P$ does not depend on $x$ and obeys
\begin{equation}
1-P=e^{-\alpha WP},\qquad
P=2(\alpha W-1)+O\big((\alpha W-1)^2\big)\quad(\alpha W\to1^+).
\label{equal}
\end{equation}
It is zero for $\alpha W\le1$ and positive for $\alpha W>1$.

The smallest chain of ionisation planes with this behaviour has three planes. If a carrier ionises with probability $a$ at each plane it crosses, where $0<a<1$, then
\begin{equation}
P=\begin{cases}0,& a\le\frac12,\\[2pt]
1-\left(\dfrac{1-a}{a}\right)^{3},& a>\frac12 .\end{cases}
\label{three}
\end{equation}
The value is the same wherever between the planes the pair is created.

\paragraph{Premises.}
The field is fixed in time. Carriers act independently, do not recombine, and ionise with a probability that does not depend on their history. Each ionisation adds one electron and one hole. A cascade dies out when all its carriers have left the region; it triggers the diode when it never dies out.

\paragraph{Proof of the general equations.}
Over a step $dx$ an electron either moves on, or ionises with probability $\alpha\,dx$ and leaves two electrons and one hole. Independence turns the extinction probabilities of these carriers into a product:
\begin{equation}
Q_e(x)=(1-\alpha\,dx)\,Q_e(x+dx)+\alpha\,dx\,Q_e^2Q_h .
\end{equation}
To first order in $dx$ this is $dQ_e/dx=\alpha Q_e(1-Q_eQ_h)$. A hole moves the other way and leaves two holes and one electron, which gives $dQ_h/dx=-\beta Q_h(1-Q_eQ_h)$. The product rule then yields $d(Q_eQ_h)/dx=(\alpha-\beta)PQ_eQ_h$, which is the last equation of \eqref{general}.

For $\alpha=\beta$, $P$ is constant, and the boundary conditions give
\begin{equation}
Q_e=e^{-\alpha P(W-x)},\qquad Q_h=e^{-\alpha Px}.
\end{equation}
Their product is $1-P=e^{-\alpha WP}$. A nonzero solution satisfies
\begin{equation}
\alpha W=-\frac{\ln(1-P)}{P}=1+\frac P2+\frac{P^2}{3}+\cdots .
\end{equation}
The right-hand side rises from 1 without bound as $P$ goes from 0 to 1. Hence there is one positive solution if $\alpha W>1$ and none otherwise. Inverting the first two terms gives the linear onset in \eqref{equal}.

\paragraph{Which solution is the probability.}
The solution $P=0$ exists at every $\alpha W$, so a selection rule is needed. Let $Q^{(n)}$ be the probability that the cascade ends within $n$ generations, with $Q^{(0)}=0$. Each $Q^{(n+1)}$ follows from $Q^{(n)}$ by a map that increases with its arguments. By induction $Q^{(n)}$ grows with $n$ and never exceeds any nonnegative solution. Its limit, the extinction probability, is therefore the smallest nonnegative solution. Both $Q_e$ and $Q_h$ above decrease as $P$ grows, so the positive $P$ applies whenever it exists.

\paragraph{The chain of planes.}
Put $N$ planes, numbered $j=1,\dots,N$, across the region. Gap $j$ lies between planes $j$ and $j+1$; gaps $0$ and $N$ are the outer ones. Let $e_j$ and $h_j$ be the extinction probabilities of an electron and of a hole in gap $j$. Electrons and holes both ionise with probability $a$ per crossing. An electron that ionises at plane $j$ leaves two electrons in gap $j$ and one hole in gap $j-1$; a hole leaves two holes in gap $j-1$ and one electron in gap $j$. Thus
\begin{equation}
e_{j-1}=e_jr_j,\qquad h_j=h_{j-1}r_j,\qquad
r_j=1-a+a\,e_jh_{j-1},
\label{chain}
\end{equation}
with $e_N=h_0=1$. Since $a<1$, every nonnegative solution is positive.

Multiplying the first equation by $h_{j-1}$ and the second by $e_j$ gives $e_{j-1}h_{j-1}=e_jh_j$. The product $s=e_jh_j=1-P$ is therefore the same in all gaps, as in the continuum. Inserting $e_jh_{j-1}=s/r_j$ into \eqref{chain} gives
\begin{equation}
r_j^2-(1-a)r_j-as=0 .
\end{equation}
The product of its two roots is $-as<0$, so there is one positive root $r$, common to all planes. It follows that $e_j=r^{N-j}$, $h_j=r^j$ and $s=r^N$. Division by $r$ leaves
\begin{equation}
r=1-a+a\,r^{N-1}
\;\Longleftrightarrow\;
(1-r)\Big[a\sum_{k=0}^{N-2}r^k-1\Big]=0 .
\label{r}
\end{equation}
For $N\le2$ the bracket is negative and $r=1$: one or two planes never trigger. For $N\ge3$ the sum rises with $r$ from $1$ to $N-1$, so a root below 1 exists if and only if $a(N-1)>1$. Being the smaller solution, it is the one that applies.

\paragraph{Three planes.}
For $N=3$ the bracket is $a(1+r)-1$, so $r=(1-a)/a$ for $a>\frac12$. With $P=1-r^3$ this proves \eqref{three}. In terms of the relative excess over threshold, $\lambda=2a-1$,
\begin{equation}
P=1-\left(\frac{1-\lambda}{1+\lambda}\right)^3=6\lambda+O(\lambda^2).
\label{lambda}
\end{equation}

The threshold also follows from mean numbers. List the carriers that can still cause ionisation after a first crossing in the order $(e_1,e_2,h_1,h_2)$. One crossing turns each of them into the mean numbers given by the rows of
\begin{equation}
M=\begin{pmatrix}0&1+a&a&0\\0&0&0&a\\a&0&0&0\\0&a&1+a&0\end{pmatrix},
\qquad
\det(1-M)=(1+a)^2(1-2a).
\end{equation}
At $a=0$ all eigenvalues of $M$ vanish. By the Perron--Frobenius theorem the spectral radius of this nonnegative matrix is itself an eigenvalue. It varies continuously with $a$ and first reaches 1 where the determinant vanishes, at $a=\frac12$.

\paragraph{Numbers for a 4H-SiC model diode.}
The compiled band gap of 4H-SiC is 3.26 eV (Deguchi 2016). A single photon that supplies the whole gap energy has a wavelength of at most 380 nm. Take an assumed field of 0.3 V/nm and an assumed plane spacing of 25 nm, with the outer planes half a spacing from the edges, so that $W=3d$ is 75.0 nm. A carrier injected at an edge, or created midway between two planes, travels at least half a spacing before its first plane. It gains 3.75 eV there if it loses no energy on the way. This exceeds the band gap, the least kinetic energy that energy conservation demands for creating a pair. Carriers born at one plane travel a full spacing to the next.

With an assumed ionisation probability $a$ of 0.55 per crossing, $\lambda$ is 0.100 and $r$ is 0.818. The extinction probabilities are:

\begin{center}
\begin{tabular}{cccc}
gap $j$ & $e_j$ & $h_j$ & $1-e_jh_j$\\ \hline
0 & 0.548 & 1 & 0.452\\
1 & 0.669 & 0.818 & 0.452\\
2 & 0.818 & 0.669 & 0.452\\
3 & 1 & 0.548 & 0.452
\end{tabular}
\end{center}

The single-carrier probabilities change from gap to gap, while the pair probability stays at 0.452. An electron entering at $x=0$ has the same triggering probability, because $h_0=1$.

\paragraph{Comparison with the general statement.}
A carrier that crosses all planes ionises $Na$ times on average; in the continuum the corresponding number is $\alpha W$. Define $\lambda=(N-1)a-1$ for the chain and $\lambda=\alpha W-1$ for the continuum. Near threshold put $r=1-\varepsilon$ in the bracket of \eqref{r}:
\begin{equation}
(1+\lambda)\Big[1-\frac{N-2}{2}\,\varepsilon+O(\varepsilon^2)\Big]=1,
\qquad
P=N\varepsilon+O(\varepsilon^2)=\frac{2N}{N-2}\,\lambda+O(\lambda^2).
\label{slope}
\end{equation}
The slope is 6 for three planes and tends to 2 for many.

The full continuum equation follows as well. Let $N\to\infty$ with $Na\to\alpha W>1$. From \eqref{r}, $1-r\le a\to0$, hence
\begin{equation}
s=r^N=\big[1-a(1-s/r)\big]^N\;\longrightarrow\; s=e^{-\alpha W(1-s)} .
\end{equation}
The limit cannot be $s=1$: then $a\sum_{k=0}^{N-2} r^k$ would tend to $\alpha W>1$, whereas \eqref{r} fixes it at 1. The limit is therefore the positive $P$ of \eqref{equal}.

At the same relative excess, $\lambda$ equal to 0.100, the values are:

\begin{center}
\begin{tabular}{cccc}
planes $N$ & $Na$ at threshold & $2N/(N-2)$ & $P$\\ \hline
3 & 1.50 & 6 & 0.452\\
10 & 1.11 & 2.50 & 0.216\\
100 & 1.01 & 2.04 & 0.179\\
continuum & 1 & 2 & 0.176
\end{tabular}
\end{center}

The linear terms alone would give 0.600 for three planes and 0.200 for the continuum; both lie above the full solutions. The three-plane model thus shares with the continuum the uniform pair probability, the sharp threshold and the linear onset. Its threshold position and its slope are its own.

\paragraph{Unequal ionisation probabilities.}
Let electrons ionise with probability $a$ and holes with probability $b$ per crossing, and define $g_j=1-e_jh_{j-1}$. This is the triggering probability of an electron and a hole that have plane $j$ between them and move away from it. The recursions become $e_{j-1}=e_j(1-ag_j)$ and $h_j=h_{j-1}(1-bg_j)$. Subtracting the products $e_jh_j$ and $e_{j-1}h_{j-1}$ gives, for $P_j=1-e_jh_j$,
\begin{equation}
P_j-P_{j-1}=-(a-b)\,g_j(1-g_j).
\end{equation}
This is the counterpart of the last equation of \eqref{general}. With $a=\alpha\Delta$, $b=\beta\Delta$ and plane spacing $\Delta\to0$, the difference $g_j-P_j=e_j(h_j-h_{j-1})$ vanishes in proportion to $\Delta$, and the differential equation is recovered. For $a>b$ above threshold, the pair probability falls along the direction of electron drift, so a pair created where electrons enter is the most likely to trigger.